# Molecular-Flow Transmission of a Long Cylindrical Hole: a program that tests the result

```python
"""Free-molecular transmission of a long cylindrical hole.

Result under test: W -> 4 d/(3 L) = 8 R/(3 L) when L >> d, where
  W = fraction of entering molecules that leave by the far end,
  d = 2 R = diameter, L = length; walls re-emit by the cosine law, no loss.
Exact identity under test: W L = 8 R/3 - 2 I, where I is the mean virtual
overshoot beyond the far end, counted per entering molecule.
In all functions lengths are in units of R.
  step_density(z): density of the axial step between two wall landings
  step_tail(z)   : its integral from z to infinity
  tail_area(z)   : integral of step_tail from z to infinity
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import toeplitz


def step_density(z):
    s = np.sqrt(z * z + 4)
    return 4 * (2 * s + z) / ((s + z) ** 2 * s ** 3)


def tail_area(z):
    return 2 / (np.sqrt(z * z + 4) + z) ** 2


def step_tail(z):
    return 2 * tail_area(z) / np.sqrt(z * z + 4)


def ring_geometry(z):
    """Step density from the cosine law, integrated round the target ring."""
    def integrand(angle):
        gap = 1 - np.cos(angle)
        return gap ** 2 / (np.pi * (z * z + 2 * gap) ** 2)
    return 2 * quad(integrand, 0, np.pi)[0]


def solve_once(length, spacing, loss):
    """Integral equation for far-end escape u(x) of a wall-emitted molecule.

    The kernel acts on u(x)-u(x'), which removes its cusp error.
    """
    x = np.linspace(0, length, int(round(length / spacing)) + 1)
    weight = np.full(x.size, x[1])
    weight[[0, -1]] *= 0.5
    keep = 1 - loss
    matrix = toeplitz(step_density(x))
    matrix *= weight
    row_sum = matrix.sum(axis=1)
    matrix *= -keep
    near, far = step_tail(x), step_tail(length - x)
    diagonal = np.arange(x.size)
    matrix[diagonal, diagonal] += 1 - keep * (1 - near - far) + keep * row_sum
    u = np.linalg.solve(matrix, far)
    transmission = 2 * tail_area(length) + 2 * keep * np.sum(weight * near * u)
    beyond = quad(tail_area, length, np.inf)[0]
    overshoot = 2 * np.sum(weight * (1 - u) * tail_area(length - x)) + 2 * beyond
    back_escape = 1 - np.interp(length - 2, x, u)
    return np.array([transmission, overshoot, back_escape])


def solve_tube(length, spacing, loss=0.0):
    """Two grids, with the error quadratic in the spacing removed."""
    coarse = solve_once(length, spacing, loss)
    fine = solve_once(length, spacing / 2, loss)
    return (4 * fine - coarse) / 3


def simulate(length, end_radius, count, rng):
    """Random flights; entrance radius 1, linear taper to end_radius.

    Returns the final virtual landing position and the number of wall hits.
    """
    slope = (end_radius - 1) / length
    norm = np.sqrt(1 + slope ** 2)
    rho = np.sqrt(rng.random(count))
    axial = np.sqrt(1 - rng.random(count))
    side2 = 1 - axial ** 2
    turn = np.cos(2 * np.pi * rng.random(count))
    a = side2 - (slope * axial) ** 2
    b = 2 * (rho * np.sqrt(side2) * turn - slope * axial)
    c = rho ** 2 - 1
    root = np.sqrt(np.maximum(b * b - 4 * a * c, 0))
    x = axial * (-2 * c) / np.maximum(b + root, 1e-300)
    final, hits = np.empty(count), np.zeros(count, dtype=int)
    alive = np.arange(count)
    while alive.size:
        out = (x <= 0) | (x >= length)
        final[alive[out]] = x[out]
        alive, x = alive[~out], x[~out]
        hits[alive] += 1
        normal2 = 1 - rng.random(alive.size)
        normal, tangent = np.sqrt(normal2), np.sqrt(1 - normal2)
        angle = 2 * np.pi * rng.random(alive.size)
        along = tangent * np.cos(angle)
        radial = (-normal + slope * along) / norm
        axial = (slope * normal + along) / norm
        around = tangent * np.sin(angle)
        a = radial ** 2 + around ** 2 - (slope * axial) ** 2
        reach = 2 * (1 + slope * x) * normal * norm / np.maximum(a, 1e-300)
        x = x + axial * np.where(a > 0, reach, np.inf)
    return final, hits


# Kernel, its tails and its moments, against geometry and quadrature
for z in (0.3, 1.0, 4.0):
    assert abs(ring_geometry(z) / step_density(z) - 1) < 1e-6
    assert abs(quad(ring_geometry, z, np.inf)[0] / step_tail(z) - 1) < 1e-5
    assert abs(quad(step_tail, z, np.inf)[0] / tail_area(z) - 1) < 1e-6
norm_k = 2 * quad(step_density, 0, np.inf)[0]
mean_abs = 2 * quad(lambda z: z * step_density(z), 0, np.inf)[0]
mean_square = 2 * quad(lambda z: z * z * step_density(z), 0, np.inf)[0]
first_landing = quad(lambda z: 2 * z * step_tail(z), 0, np.inf)[0]
assert abs(norm_k - 1) < 1e-6 and abs(mean_abs - 1) < 1e-6
assert abs(mean_square - 8 / 3) < 1e-5
assert abs(first_landing - 4 / 3) < 1e-5

# Integral equation for several lengths (units of R): identity and limit
spacings = {2: 0.1, 10: 0.1, 40: 0.2, 120: 0.2, 200: 0.5, 800: 0.5}
tubes = {n: solve_tube(n, h) for n, h in spacings.items()}
ratios = []
for n, (w, overshoot, _) in tubes.items():
    assert abs(w * n + 2 * overshoot - 8 / 3) < 1e-3
    ratios.append(w * 3 * n / 8)
assert all(r < 1 for r in ratios) and np.all(np.diff(ratios) > 0)
assert 1 - ratios[-1] < 0.012
# Escape backwards from a point 2R before the far end dies out with length
assert tubes[200][2] / tubes[800][2] > 3
# Added length 2I/W, in units of R, tends to (3/4) ln(L/R) plus a constant
added = {n: 2 * t[1] / t[0] for n, t in tubes.items()}
growth = added[800] - added[200]
growth_law = 0.75 * np.log(800 / 200)
assert abs(growth - growth_law) < 0.06

# Random flights: no integral equation and no kernel is used
rng = np.random.default_rng(12345)
count, short, test_loss = 200000, 10, 0.05
final, hits = simulate(short, 1.0, count, rng)
passed = final >= short
w_sim = passed.mean()
w_err = np.sqrt(w_sim * (1 - w_sim) / count)
direct_sim = (passed & (hits == 0)).mean()
over_sim = np.where(passed, final - short, 0).mean()
lossy_sim = (passed * (1 - test_loss) ** hits).mean()
lossy_eq = solve_tube(short, 0.1, test_loss)[0]
assert abs(w_sim - tubes[short][0]) < 0.005
assert abs(direct_sim - 2 * tail_area(short)) < 0.001
assert abs(hits.mean() - short) < 0.25
assert abs(over_sim - tubes[short][1]) < 0.05
assert abs(lossy_sim - lossy_eq) < 0.003

# Slow taper: local resistances proportional to 1/diameter^3 add up
narrow = 0.8
taper_integral = quad(lambda f: (1 + (narrow - 1) * f) ** -3, 0, 1)[0]
taper_factor = 1 / taper_integral
assert abs(taper_factor - 2 * narrow ** 2 / (1 + narrow)) < 1e-9
taper_final, _ = simulate(40, narrow, 150000, rng)
taper_sim = (taper_final >= 40).mean() / tubes[40][0]
# tolerance: counting noise near 0.01 plus end effects of similar size
assert abs(taper_sim - taper_factor) < 0.04

# Worked example: precursor in a deep memory hole with saturated side wall
diameter_nm, length_nm = 100.0, 6000.0
temperature, precursor_torr, total_torr = 500.0, 0.1, 1.0
mass_u, molecule_nm = 72.1, 0.5
radius_nm = diameter_nm / 2
scaled = length_nm / radius_nm
w_hole, over_hole, _ = tubes[int(round(scaled))]
w_limit = 4 * diameter_nm / (3 * length_nm)
thermal = const.k * temperature
mass = mass_u * const.atomic_mass
flux_top = precursor_torr * const.torr / np.sqrt(2 * np.pi * mass * thermal) / 1e4
free_path_nm = 1e9 * thermal / (np.sqrt(2) * np.pi * (molecule_nm * 1e-9) ** 2
                                * total_torr * const.torr)
losses = (1e-4, 1e-3, 1e-2)
w_lossy = [solve_tube(scaled, 0.2, loss)[0] for loss in losses]
assert w_hole > w_lossy[0] > w_lossy[1] > w_lossy[2] > 2 * tail_area(scaled)

print("KERNEL AND MOMENTS (lengths in R)")
print(f"norm of step density: {norm_k:.6f}")
print(f"mean absolute step: {mean_abs:.6f} R")
print(f"mean square step: {mean_square:.6f} R^2")
print(f"mean first landing: {first_landing:.6f} R")
print("TRANSMISSION FROM THE INTEGRAL EQUATION")
for (n, (w, overshoot, _)), r in zip(tubes.items(), ratios):
    print(f"L/d={n / 2:g}: W={w:.6f}, 4d/(3L)={8 / (3 * n):.6f}, "
          f"ratio={r:.4f}, I={overshoot:.5f} R, 2I/W={added[n]:.3f} R")
print(f"back escape 2R before far end, L/d=100: {tubes[200][2]:.5f}")
print(f"back escape 2R before far end, L/d=400: {tubes[800][2]:.5f}")
print(f"growth of 2I/W from L/d=100 to 400: {growth:.4f} R")
print(f"growth by logarithmic law: {growth_law:.4f} R")
print(f"RANDOM FLIGHTS, L/d={short / 2:g}, {count} molecules")
print(f"W simulated: {w_sim:.4f} +/- {w_err:.4f}")
print(f"direct passage simulated: {direct_sim:.5f}")
print(f"direct passage formula: {2 * tail_area(short):.5f}")
print(f"mean wall hits simulated: {hits.mean():.3f}, L/R={short}")
print(f"mean overshoot I simulated: {over_sim:.3f} R")
print(f"W at wall loss {test_loss}: simulated {lossy_sim:.4f}, equation {lossy_eq:.4f}")
print("WORKED EXAMPLE")
print(f"diameter: {diameter_nm:g} nm, length: {length_nm:g} nm")
print(f"aspect ratio L/d: {length_nm / diameter_nm:g}, L/R: {scaled:g}")
print(f"temperature: {temperature:g} K, precursor mass: {mass_u:g} u")
print(f"precursor pressure: {precursor_torr:g} Torr, total: {total_torr:g} Torr")
print(f"long-hole limit 4d/(3L): {w_limit:.5f}")
print(f"W from integral equation: {w_hole:.5f}")
print(f"limit exceeds W by: {100 * (w_limit / w_hole - 1):.2f} %")
print(f"8R/3: {8 * radius_nm / 3:.3f} nm, W L: {w_hole * length_nm:.3f} nm")
print(f"2I: {2 * over_hole * radius_nm:.3f} nm")
print(f"mean wall hits per entering molecule L/R: {scaled:g}")
print(f"flux at mouth: {flux_top:.3e} /(cm2 s)")
print(f"flux at bottom, first arrivals: {flux_top * w_hole:.3e} /(cm2 s)")
print("NEGLECTED EFFECTS")
for loss, w in zip(losses, w_lossy):
    print(f"wall loss {loss:g} per hit: W={w:.3e}, factor {w / w_hole:.4f}")
print(f"direct line-of-sight passage: {2 * tail_area(scaled):.3e}")
print(f"taper to {narrow * diameter_nm:g} nm bottom: factor {taper_factor:.4f}")
print(f"taper factor simulated at L/d=20: {taper_sim:.4f}")
print(f"molecular diameter (rough): {molecule_nm:g} nm")
print(f"mean free path among like molecules: {free_path_nm / 1000:.1f} um")
print(f"diameter / mean free path: {diameter_nm / free_path_nm:.5f}")
size_change = 100 * (1 - (1 - molecule_nm / diameter_nm) ** 3)
print(f"flow reduction by molecular size, (d - size)^3: {size_change:.2f} %")
print("no test failed")
```

Printed output:

```
KERNEL AND MOMENTS (lengths in R)
norm of step density: 1.000000
mean absolute step: 1.000000 R
mean square step: 2.666667 R^2
mean first landing: 1.333333 R
TRANSMISSION FROM THE INTEGRAL EQUATION
L/d=1: W=0.514231, 4d/(3L)=1.333333, ratio=0.3857, I=0.81910 R, 2I/W=3.186 R
L/d=5: W=0.190942, 4d/(3L)=0.266667, ratio=0.7160, I=0.37862 R, 2I/W=3.966 R
L/d=20: W=0.059450, 4d/(3L)=0.066667, ratio=0.8918, I=0.14433 R, 2I/W=4.855 R
L/d=60: W=0.021226, 4d/(3L)=0.022222, ratio=0.9552, I=0.05977 R, 2I/W=5.632 R
L/d=100: W=0.012945, 4d/(3L)=0.013333, ratio=0.9709, I=0.03886 R, 2I/W=6.003 R
L/d=400: W=0.003304, 4d/(3L)=0.003333, ratio=0.9913, I=0.01161 R, 2I/W=7.029 R
back escape 2R before far end, L/d=100: 0.01690
back escape 2R before far end, L/d=400: 0.00431
growth of 2I/W from L/d=100 to 400: 1.0251 R
growth by logarithmic law: 1.0397 R
RANDOM FLIGHTS, L/d=5, 200000 molecules
W simulated: 0.1930 +/- 0.0009
direct passage simulated: 0.00937
direct passage formula: 0.00980
mean wall hits simulated: 10.018, L/R=10
mean overshoot I simulated: 0.381 R
W at wall loss 0.05: simulated 0.0871, equation 0.0861
WORKED EXAMPLE
diameter: 100 nm, length: 6000 nm
aspect ratio L/d: 60, L/R: 120
temperature: 500 K, precursor mass: 72.1 u
precursor pressure: 0.1 Torr, total: 1 Torr
long-hole limit 4d/(3L): 0.02222
W from integral equation: 0.02123
limit exceeds W by: 4.69 %
8R/3: 133.333 nm, W L: 127.356 nm
2I: 5.977 nm
mean wall hits per entering molecule L/R: 120
flux at mouth: 1.850e+19 /(cm2 s)
flux at bottom, first arrivals: 3.927e+17 /(cm2 s)
NEGLECTED EFFECTS
wall loss 0.0001 per hit: W=1.762e-02, factor 0.8300
wall loss 0.001 per hit: W=4.939e-03, factor 0.2327
wall loss 0.01 per hit: W=1.234e-04, factor 0.0058
direct line-of-sight passage: 6.943e-05
taper to 80 nm bottom: factor 0.7111
taper factor simulated at L/d=20: 0.7228
molecular diameter (rough): 0.5 nm
mean free path among like molecules: 46.6 um
diameter / mean free path: 0.00215
flow reduction by molecular size, (d - size)^3: 1.49 %
no test failed
```
